# Electron density of a two-dimensional gas from its quantum oscillations

## Question

A two-dimensional electron gas lies in a thin layer with a magnetic field $B$ along its normal. At low temperature its resistance oscillates as $B$ is swept, and successive minima are equally spaced in $1/B$, with spacing $P=0.0500$ per tesla. One subband and one conduction-band valley are occupied. Each orbital state holds two electrons of opposite spin, and the spin splitting is not resolved.

Take the resistance minima to be minima of the density of states at the chemical potential. Ignore interactions except where they are mentioned. In the algebra use atomic units, $\hbar=e=m_e=1$, with the magnetic force on a charge $q$ written as $q\,\mathbf v\times\mathbf B$. The effective mass $m$ is then a pure number, the electron charge is $-1$, and $h=2\pi$.

**(a)** Find the energy levels in the field and the number of states per unit area in each.

**(b)** The sheet density $n$ is held fixed. Relate $n$ to $P$, first in atomic units and then with $e$ and $h$ restored.

**(c)** Now let the levels have a finite width and let a reservoir hold the chemical potential fixed. Show that the relation survives, and explain what happens to the mass.

**(d)** Calculate the density. How well must the period be known to justify two significant figures?

**(e)** How does the relation change if the spin splitting is half the Landau spacing? What decides whether spin can be ignored?

**(f)** The normal of the layer is tilted by an angle $\theta$ from the field, and $P$ is measured in the total field. Correct the relation.

**(g)** The layer is a GaAs quantum well 10 nm wide between AlGaAs barriers, doped equally from both sides. Rough values are: mass 0.067, $g$-factor magnitude 0.44, barrier height 0.25 eV, relative permittivity 12.9, rms level width 0.30 meV and temperature 2.0 K. Are the assumptions reasonable?

## Model answers

### (a) Levels and their capacity

Choose the vector potential $\mathbf A=(0,Bx,0)$, whose curl is $B$ along $z$. The kinetic momentum of a charge $q$ is $\mathbf p-q\mathbf A$. With $q=-1$ this is $\mathbf p+\mathbf A$, so

$$
H=\frac{p_x^2}{2m}+\frac{(p_y+Bx)^2}{2m}.
$$

The coordinate $y$ does not appear in $H$. We may therefore write $\psi=e^{iky}\phi(x)$ and replace $p_y$ by the number $k$:

$$
\frac{(k+Bx)^2}{2m}=\frac{B^2}{2m}\left(x+\frac kB\right)^2
=\frac12 m\omega^2(x-x_0)^2,
\qquad \omega=\frac Bm,\quad x_0=-\frac kB .
$$

This is a harmonic oscillator centred at $x_0$. Its energies do not depend on $k$:

$$
E_N=\left(N+\tfrac12\right)\omega,\qquad N=0,1,2,\ldots
$$

To count the values of $k$, take a rectangle of sides $L_x$ and $L_y$, periodic along $y$. Periodicity makes neighbouring values of $k$ differ by $2\pi/L_y$. The centre $x_0$ must lie within the length $L_x$, so $k$ covers a range $BL_x$. The number of states for one spin is

$$
\frac{BL_x}{2\pi/L_y}=\frac{B}{2\pi}L_xL_y .
$$

States near the edges are a negligible fraction when $L_x$ is much larger than the orbit. Each level therefore holds $B/(2\pi)$ electrons per unit area and spin, or $B/\pi$ with both spins. A stronger field raises both the spacing and the capacity of the levels.

### (b) Density from the period

Consider narrow levels at low temperature. When $j$ levels are full and the next is empty, the chemical potential lies in a gap, where the density of states is least. Let this happen at the field $B_j$. The total density is the number of full levels times the capacity of each:

$$
n=j\,\frac{B_j}{\pi}
\qquad\Longrightarrow\qquad
\frac1{B_j}=\frac{j}{\pi n}.
$$

The integer $j$ need not be known. Subtracting neighbouring minima removes it:

$$
P=\frac1{B_{j+1}}-\frac1{B_j}=\frac{(j+1)-j}{\pi n}=\frac1{\pi n},
\qquad n=\frac1{\pi P}.
$$

To restore units, note that $eB/\hbar$ is an inverse area. The quantity $1/P$ is a field, so it must be multiplied by $e/\hbar$. With $h=2\pi\hbar$,

$$
n=\frac{e}{\pi\hbar P}=\frac{2e}{hP}.
$$

The factor 2 is the number of spin states. The mass has not entered, because the argument counts states and does not use their energies. It needs only levels that stay separate and keep the capacity $B/\pi$.

### (c) Broad levels and a fixed chemical potential

Give each level a normalized, even line shape $f(u)$, where $u$ is the energy measured from the level centre. The density of states per unit area is

$$
D(E)=\frac B\pi\sum_N f\!\left[E-\left(N+\tfrac12\right)\omega\right].
$$

If $E$ lies many level widths above the bottom of the band, the sum may be extended to negative $N$, since the added terms are negligible. Then $D$ is periodic in $E$ with period $\omega$ and has a Fourier series $\sum_s c_s e^{2\pi isE/\omega}$. Its coefficients are

$$
c_s=\frac1\omega\int_0^\omega D(E)\,e^{-2\pi isE/\omega}\,dE .
$$

In the term with index $N$, set $E=u+(N+\frac12)\omega$. The integrals over one period then join into a single integral over all $u$. The phase contributes $e^{-2\pi is(N+1/2)}=(-1)^s$. Since $f$ is even, the cosine part survives:

$$
c_s=\frac{B}{\pi\omega}(-1)^sF_s=\frac m\pi(-1)^sF_s,
\qquad
F_s=\int_{-\infty}^{\infty}f(u)\cos\frac{2\pi su}{\omega}\,du .
$$

Here $F_0=1$. Pairing $s$ with $-s$ gives

$$
D(E)=\frac m\pi\left[1+2\sum_{s=1}^{\infty}(-1)^sF_s
\cos\frac{2\pi smE}{B}\right].
$$

Temperature averages $D$ over the derivative of the Fermi function. That function is also even about the chemical potential $\mu$, so it widens $f$ but leaves the form of the series unchanged.

At fixed $\mu$, every cosine repeats when $m\mu/B$ grows by one. The period in $1/B$ is therefore $1/(m\mu)$, apart from the slow change of the factors $F_s$ with field. The leading term, $-2F_1\cos(2\pi m\mu/B)$, is least at $\mu=jB/m$, midway between two levels.

The density fixes $\mu$ at zero field. The occupied states fill a disc of radius $k_F$ in wave-vector space, so

$$
n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},
\qquad
E_F=\frac{k_F^2}{2m}=\frac{\pi n}{m}.
$$

If the reservoir holds $\mu=E_F$, then

$$
P=\frac1{mE_F}=\frac1{\pi n},
$$

which is the result of part (b). A heavier mass lowers the Fermi energy and the level spacing by the same factor, so the mass cancels.

When the damping changes little over one period, the two settings also agree closely on where the minima lie. At fixed density and field $B_j$, even broadening puts as many electrons above the middle of the gap as it leaves holes below it. Hence $\mu=jB_j/m=\pi n/m=E_F$ at these fields. Between them, $\mu$ moves when the density is fixed, so the shapes of the two traces may differ.

### (d) The number

$$
n=\frac{2\times1.602177\times10^{-19}\ \text{C}}
{(6.626070\times10^{-34}\ \text{J s})(0.0500\ \text{T}^{-1})}
=9.67\times10^{15}\ \text{m}^{-2}.
$$

A square metre contains $10^4$ square centimetres, so

$$
n=9.67\times10^{11}\ \text{cm}^{-2}\approx9.7\times10^{11}\ \text{cm}^{-2}.
$$

This is 0.00967 electrons per square nanometre.

The oscillation frequency is $1/P=20.0$ T, and the minima are predicted at $B_j=(20.0\ \text{T})/j$. The tenth is at 2.00 T, where each level holds $9.67\times10^{10}$ cm$^{-2}$ and ten are full. The eleventh is at 1.82 T, where eleven smaller levels hold the same total.

Because $n$ is proportional to $1/P$, a small relative error in $P$ gives an equal and opposite relative error in $n$:

$$
\frac{\delta n}{n}\approx-\frac{\delta P}{P}.
$$

A bare reading of "0.05" could stand for anything from 0.045 to 0.055 per tesla. The density would then lie between $1.07\times10^{12}$ and $8.8\times10^{11}$ cm$^{-2}$. Two significant figures in $n$ call for a period known to about one per cent or better, which fixes the second figure to within about one unit. A straight line through the positions of many minima, plotted against their running number, serves this better than one pair, because an error in locating a single minimum is shared over many periods.

### (e) The part played by spin

Let the spin splitting be $\Delta$. Each spin has half the density of states, with its levels shifted by $\pm\Delta/2$. The cosines in part (c) are replaced by the average

$$
\frac12\left[\cos\frac{2\pi s(E-\Delta/2)}{\omega}
+\cos\frac{2\pi s(E+\Delta/2)}{\omega}\right]
=\cos\frac{2\pi sE}{\omega}\,\cos\frac{\pi s\Delta}{\omega}.
$$

Spin therefore multiplies harmonic $s$ by $\cos(\pi s\Delta/\omega)$. If $\Delta\ll\omega$, this factor is close to 1 for the leading harmonic. If the levels are also too broad for the splitting to be resolved, the spin-degenerate formula applies to successive minima. Narrower levels would show an extra minimum between the two spin states.

If $\Delta=\omega/2$, the factor is $\cos(\pi s/2)$, which vanishes for every odd $s$. The first surviving harmonic is $s=2$, and the period is halved. Counting shows the same thing. The levels now form an equally spaced ladder, each with capacity $B/(2\pi)$. With $i$ of them full,

$$
n=i\,\frac{B_i}{2\pi},\qquad
P'=\frac1{2\pi n},\qquad
n=\frac1{2\pi P'}=\frac{e}{hP'} .
$$

At the density found in (d), the period would be 0.0250 per tesla. Conversely, if the measured 0.0500 per tesla came from such a ladder, the density would be half the value in (d), about $4.8\times10^{11}$ cm$^{-2}$. The period alone cannot distinguish the two cases, so the spin degeneracy has to be known separately.

For splittings between these limits, the full pattern still repeats with the original $P$, but extra minima may appear within it. The spacing to use is then that between minima of the same kind.

### (f) A tilted layer

In a sufficiently thin layer, orbital motion responds to the normal component $B_\perp=B\cos\theta$. Both the level spacing and the capacity follow from $B_\perp$, so the minima are spaced by $1/(\pi n)$ in $1/B_\perp$. Since $1/B=\cos\theta/B_\perp$,

$$
P=\frac{\cos\theta}{\pi n},\qquad
n=\frac{\cos\theta}{\pi P}=\frac{2e\cos\theta}{hP}.
$$

At $30^\circ$, a gas with the density of part (d) has a period of 0.0433 per tesla in the total field. If the tilt is ignored, the density is overestimated by the factor $1/\cos\theta$. At $5^\circ$ the error is 0.38% of the true density.

The formula fails near $\theta=90^\circ$, where the normal field is too weak to separate the levels. It also neglects the effect of the in-plane field on the motion across the layer. The Zeeman splitting depends on the total field, so its ratio to the Landau spacing grows with tilt and the condition of part (e) must be reconsidered.

### (g) The GaAs well

**Energy scales.** At 2.00 T the Landau spacing is 3.46 meV. The thermal energy is 0.172 meV, the level width 0.30 meV and the Zeeman splitting 0.051 meV. The levels are well separated, and the bare Zeeman splitting is unresolved because it is much smaller than the level width. The spin factor of part (e) is

$$
\cos\left(\pi\,\frac{0.051}{3.456}\right)\approx0.999,
$$

so the Zeeman splitting reduces the leading harmonic by about 0.1%.

**Damping at low field.** For a Gaussian line of rms width $\Gamma$, the integral in part (c) gives $F_1=\exp(-2\pi^2\Gamma^2/\omega^2)$. At 1 T the spacing is half its value at 2 T, or 1.73 meV, and

$$
F_1=\exp\left[-2\pi^2\left(\frac{0.30}{1.73}\right)^2\right]\approx0.55 .
$$

Temperature reduces the oscillation further. To include all these effects at fixed density, the broadened, spin-split levels were filled numerically at 2.0 K, and the chemical potential was found by bisection at each field. Relative to its zero-field value, the thermally averaged density of states at the chemical potential has a minimum of about 0.35 at 1.05 T, a maximum of about 1.7 at 1.03 T and a minimum of about 0.41 at 1.00 T. A line fitted to the positions of the minima between about 1 and 2.8 T has a slope of 0.0500 per tesla. In this model, damping changes the height of the oscillations but does not move the period at the precision quoted.

**One subband.** The Fermi energy is 34.6 meV, which is ten Landau spacings at 2.00 T, as part (c) requires. The gap to the second subband was found by solving the one-dimensional Schrödinger equation on a grid, together with the mean electrostatic potential of the electrons. The donors were placed 15 nm from the centre on each side, and one mass was used throughout. The gap is about 90 meV, so the second subband is empty in this model. Exchange, correlation and the different mass in the barrier are left out. If a second subband were filled, each subband would contribute its own period, which counts only the electrons in that subband. At fixed total density, the movement of $\mu$ also adds a component at the period of the total density, so the periods would have to be assigned with care.

**Comparison with real wells.** The mass and $g$-factor are rough values for bulk GaAs, and confinement in a narrow well can change the $g$-factor. Imperfect alignment is one departure to expect in a real measurement, and the $5^\circ$ example puts its effect at 0.38%. Interactions can enlarge the spin splitting beyond the bare Zeeman value. To reach the half-spacing case at 2.00 T, it would have to grow from 0.051 to 1.73 meV, a factor of about 34. Extra minima appear well before that. With this level width and temperature, a dip opens between the two spin peaks once the splitting exceeds about 0.8 meV, which is a factor of about 16 at 2.00 T and about 12 at 2.7 T. Exchange acts most strongly when an odd number of spin levels is full, and it grows with field. A rough mean-field estimate with a screened interaction gives about 0.2 meV near 1.9 T and about 1 meV near 2.7 T, so spin-split minima cannot be excluded at the upper end of the range. Electrons that conduct in the doped barriers are not counted by the period of the well, and their number is not estimated here. For the values given, the spin-degenerate, single-subband formula is reasonable for minima below about 2 T. At higher fields the trace should be checked for spin-split minima, and only minima of the same kind should be used. An unnoticed tilt of $5^\circ$ would matter less than an error of one per cent in the period, but more than the rounding of 0.0500 per tesla, which is 0.1%.
